# Surface Hydrogen, V/III Ratio and Carbon Acceptors in GaAs from Trimethylgallium: a program that tests the result

```python
"""Carbon uptake in GaAs growth from trimethylgallium and arsine.

Result under test: surface methyl (coverage m) is either hydrogenated and
leaves as methane, desorbs, or loses hydrogen and is built in as carbon.
Carbon per gallium is x = nu*kc/(kr*h + kd + kc), where the hydrogen coverage
h solves S = 2*k2*h^2 + nu*G*kr*h/(kr*h + kd + kc).
G: gallium flux (monolayers/s), S: hydrogen supply (monolayers/s),
nu: methyls per gallium, kr: methane formation, kd: methyl desorption,
kc: carbon incorporation, k2: H2 formation (two H lost per event), all in 1/s.
The exponent -dln(x)/dln(S) and its limits are tested as well.
"""
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

NU = 1.0
RATES = dict(kr=8.0e5, kd=200.0, kc=0.01, k2=2.0e5)


def balances(y, G, S, k):
    m, h = y
    methane = k["kr"] * m * h
    return np.array([NU * G - methane - (k["kd"] + k["kc"]) * m,
                     S - 2 * k["k2"] * h * h - methane])


def relax(rhs, start, t_end=5.0):
    sol = solve_ivp(lambda t, y: rhs(y), (0, t_end), start,
                    method="LSODA", rtol=1e-9, atol=1e-14)
    assert sol.success
    return sol.y[:, -1]


def carbon_by_time(G, S, k):
    m, h = relax(lambda y: balances(y, G, S, k), [0.0, 0.0])
    return k["kc"] * m / G


def steady_formula(G, S, k):
    K = k["kd"] + k["kc"]

    def excess(h):
        return (2 * k["k2"] * h * h
                + NU * G * k["kr"] * h / (k["kr"] * h + K) - S)
    h = brentq(excess, 0.0, math.sqrt(S / (2 * k["k2"])),
               xtol=1e-18, rtol=1e-13)
    m = NU * G / (k["kr"] * h + K)
    x = NU * k["kc"] / (k["kr"] * h + K)
    phi = k["kr"] * h / (k["kr"] * h + K)
    pair_loss = 2 * k["k2"] * h * h
    methane = NU * G * phi
    alpha = phi * S / (2 * pair_loss + methane * (1 - phi))
    return dict(h=h, m=m, x=x, phi=phi, L=pair_loss, R=methane,
                alpha=alpha, beta=alpha * methane / S)


def log_slope(func, d=0.01):
    return (math.log(func(math.exp(d)))
            - math.log(func(math.exp(-d)))) / (2 * d)


# Worked example: round model parameters for GaAs growth
T = 923.0
growth = 0.5              # nm/s
lattice = 0.5653          # nm, cubic lattice constant of GaAs
eta = 0.5                 # adsorbed H per arsine molecule supplied
G0 = growth / (lattice / 2)
site_density = 4 / (lattice * 1e-7) ** 3
kT = const.k * T / const.e
ratios = [2, 5, 10, 20, 50, 100]
table = {r: steady_formula(G0, eta * r * G0, RATES) for r in ratios}

# Time integration against the algebraic steady state
for r in ratios:
    x_time = carbon_by_time(G0, eta * r * G0, RATES)
    assert abs(x_time / table[r]["x"] - 1) < 1e-5

# Exponents: finite differences of integrated balances against formulas
for r in (2, 10, 100):
    S0, row = eta * r * G0, table[r]
    by_arsine = log_slope(lambda f: carbon_by_time(G0, S0 * f, RATES))
    by_gallium = log_slope(lambda f: carbon_by_time(G0 * f, S0, RATES))
    by_both = log_slope(lambda f: carbon_by_time(G0 * f, S0 * f, RATES))
    assert abs(by_arsine + row["alpha"]) < 2e-3
    assert abs(by_gallium - row["beta"]) < 2e-3
    assert abs(by_both - (row["beta"] - row["alpha"])) < 2e-3
    assert by_both < 0

# Stability: numerical Jacobian against the determinant formula
for r in ratios:
    row, S0 = table[r], eta * r * G0
    y = np.array([row["m"], row["h"]])
    jac = np.zeros((2, 2))
    for j in range(2):
        dy = np.zeros(2)
        dy[j] = 1e-3 * y[j]
        jac[:, j] = (balances(y + dy, G0, S0, RATES)
                     - balances(y - dy, G0, S0, RATES)) / (2 * dy[j])
    K = RATES["kd"] + RATES["kc"]
    det = (4 * RATES["k2"] * y[1] * (RATES["kr"] * y[1] + K)
           + K * RATES["kr"] * y[0])
    assert abs(np.linalg.det(jac) / det - 1) < 1e-5
    assert np.linalg.eigvals(jac).real.max() < 0

# Limit of plentiful hydrogen: exponent one half
plenty = dict(RATES, kd=0.1)
half_slope = -log_slope(
    lambda f: carbon_by_time(G0, eta * 1e4 * G0 * f, plenty))
assert abs(half_slope - 0.5) < 1e-3

# Limit of very fast methane formation with too little hydrogen
fast = dict(RATES, kr=1e10)
for part in (0.3, 0.7):
    x_time = carbon_by_time(G0, part * NU * G0, fast)
    x_line = NU * (1 - part) * fast["kc"] / (fast["kd"] + fast["kc"])
    assert abs(x_time / x_line - 1) < 1e-3

# No hydrogen supplied: ceiling of the carbon level
ceiling = NU * RATES["kc"] / (RATES["kd"] + RATES["kc"])
assert abs(carbon_by_time(G0, 0.0, RATES) / ceiling - 1) < 1e-5


def event_simulation(G, S, k, sites, t_burn, t_end, seed):
    """Random single events on a well-mixed surface; carbon per gallium."""
    rng = random.Random(seed)
    n_m = n_h = carbon = gallium = 0
    t = 0.0
    while t < t_end:
        a1 = G * sites
        a2 = a1 + S * sites
        a3 = a2 + k["kr"] * n_m * n_h / sites
        a4 = a3 + k["k2"] * n_h * (n_h - 1) / sites
        a5 = a4 + k["kd"] * n_m
        total = a5 + k["kc"] * n_m
        t += rng.expovariate(total)
        u = rng.random() * total
        if u < a1:
            n_m += 1
            gallium += t > t_burn
        elif u < a2:
            n_h += 1
        elif u < a3:
            n_m -= 1
            n_h -= 1
        elif u < a4:
            n_h -= 2
        elif u < a5:
            n_m -= 1
        else:
            n_m -= 1
            carbon += t > t_burn
    return carbon / gallium


slow = dict(kr=40.0, kd=1.0, kc=1.0, k2=50.0)
stochastic = []
for supply in (3.0, 1.5):
    x_event = event_simulation(1.0, supply, slow, 3000, 3.0, 23.0, 7)
    x_mean = steady_formula(1.0, supply, slow)["x"]
    assert abs(x_event / x_mean - 1) < 0.04   # about four standard errors
    stochastic.append((supply, x_event, x_mean))
assert stochastic[1][1] > stochastic[0][1]

# Rival cause: carbon also needs an open arsenic site (fraction v)
fill0 = 50.0                         # arsenic filling rate of a site, 1/s
bind = RATES["kc"] * fill0 / G0      # carbon binding rate at an open site


def carbon_with_sites(S, fill):
    def rhs(y):
        m, h, v = y
        methane = RATES["kr"] * m * h
        taken = bind * m * v
        return [NU * G0 - methane - RATES["kd"] * m - taken,
                S - 2 * RATES["k2"] * h * h - methane,
                G0 - fill * v - taken]
    m, h, v = relax(rhs, [0.0, 0.0, 0.0])
    return bind * m * v / G0


S10 = eta * 10 * G0
only_h = log_slope(lambda f: carbon_with_sites(S10 * f, fill0))
only_as = log_slope(lambda f: carbon_with_sites(S10, fill0 * f))
together = log_slope(lambda f: carbon_with_sites(S10 * f, fill0 * f))
assert abs(only_h + table[10]["alpha"]) < 2e-3
assert abs(only_as + 1) < 2e-3
assert abs(together + 1 + table[10]["alpha"]) < 3e-3


# Neglected effects, sized for the numbers of the example
def carbon_blocked(r):
    """Occupied sites hinder H uptake (two free sites needed).

    A methyl built in as carbon frees three H; only one is counted here.
    """
    def rhs(y):
        m, h = y
        rate = balances(y, G0, eta * r * G0 * (1 - m - h) ** 2, RATES)
        rate[1] += RATES["kc"] * m
        return rate
    return RATES["kc"] * relax(rhs, [0.0, 0.0])[0] / G0


block = {r: carbon_blocked(r) / table[r]["x"] - 1 for r in (2, 100)}

pressure_torr = 76.0
mass_h2 = 2 * 1.00794 * const.atomic_mass
hits = (pressure_torr * const.torr
        / math.sqrt(2 * math.pi * mass_h2 * const.k * T)
        / (2 / (lattice * 1e-9) ** 2))
stick_equal = eta * 2 * G0 / (2 * hits)
stick_barrier = kT * math.log(1 / stick_equal)
stick = 1e-9
carrier_h = 2 * stick * hits
carrier_change = (steady_formula(G0, eta * 2 * G0 + carrier_h, RATES)["x"]
                  / table[2]["x"] - 1)
hop_barrier = kT * math.log(1e13 / RATES["kr"])
heat_change = math.exp(1 / kT - 1 / (kT * (T + 5) / T)) - 1

T_use, binding, hole_mass = 300.0, 0.026, 0.5
Nv = 2 * (2 * math.pi * hole_mass * const.m_e * const.k * T_use
          / const.h ** 2) ** 1.5 * 1e-6
mass_action = Nv / 4 * math.exp(-binding * const.e / (const.k * T_use))


def ionized(N):
    return (math.sqrt(mass_action ** 2 + 4 * mass_action * N)
            - mass_action) / (2 * N)


# Arsine switched from ratio 100 to ratio 2: time until carbon settles
times = np.linspace(0, 0.2, 20001)
switch = solve_ivp(lambda t, y: balances(y, G0, eta * 2 * G0, RATES),
                   (0, 0.2), [table[100]["m"], table[100]["h"]],
                   method="LSODA", t_eval=times, rtol=1e-9, atol=1e-14)
x_switch = RATES["kc"] * switch.y[0] / G0
unsettled = np.where(abs(x_switch / table[2]["x"] - 1) > 0.01)[0]
assert unsettled[-1] < len(times) - 1
settle = times[unsettled[-1] + 1]

thickness, diffusivity = 500.0, 1e-16
grow_time = thickness / growth
spread = 2 * math.sqrt(diffusivity * grow_time) * 1e7

print(f"temperature {T:.0f} K, kT {kT:.4f} eV")
print(f"growth rate {growth} nm/s, lattice constant {lattice} nm")
print(f"gallium flux G {G0:.3f} ML/s")
print(f"gallium site density {site_density:.3e} cm^-3")
print(f"methyl per Ga {NU:.0f}, adsorbed H per arsine {eta}")
for name in ("kr", "kd", "kc", "k2"):
    print(f"rate {name} {RATES[name]:.3g} s^-1")
print(f"V/III where H supply equals methyl supply {NU / eta:.1f}")
print("V/III | h | m | carbon cm^-3 | alpha | Ga exponent")
for r in ratios:
    q = table[r]
    print(f"{r} | {q['h']:.3e} | {q['m']:.3e} | "
          f"{q['x'] * site_density:.2e} | {q['alpha']:.3f} | {q['beta']:.3f}")
q = table[10]
print(f"V/III 10: H supply {S10:.3f} ML/s")
print(f"V/III 10: H lost as H2 {q['L']:.3f} ML/s")
print(f"V/III 10: H lost as methane {q['R']:.3f} ML/s")
print(f"V/III 10: kr*h {RATES['kr'] * q['h']:.0f} s^-1, phi {q['phi']:.4f}")
print(f"V/III 10: carbon per gallium {q['x']:.3e}")
print(f"V/III 10: exponent, both fluxes {q['beta'] - q['alpha']:.3f}")
print(f"carbon ratio, V/III 2 to 100: {table[2]['x'] / table[100]['x']:.2f}")
print(f"carbon ceiling without H {ceiling * site_density:.2e} cm^-3")
print(f"exponent with plentiful H {half_slope:.4f}")
for supply, xe, xm in stochastic:
    print(f"events, S={supply} s^-1: x {xe:.4f}, formula {xm:.4f}")
print(f"site model, V/III 10: slope with H only {only_h:.3f}")
print(f"site model, V/III 10: slope with As only {only_as:.3f}")
print(f"site model, V/III 10: slope with both {together:.3f}")
for r in (2, 100):
    print(f"blocking and H return, V/III {r}: {100 * block[r]:+.2f} %")
print(f"carrier H2 pressure {pressure_torr:.0f} Torr")
print(f"H2 hits per site {hits:.2e} s^-1")
print(f"H2 sticking equal to arsine at V/III 2: {stick_equal:.1e}")
print(f"matching H2 barrier, unit prefactor {stick_barrier:.2f} eV")
print(f"H2 sticking {stick:.0e}: H supply {carrier_h:.3f} ML/s")
print(f"its carbon change at V/III 2: {100 * carrier_change:+.1f} %")
print(f"hop barrier where hop rate = kr (1e13/s) {hop_barrier:.2f} eV")
print(f"5 K error, 1 eV net barrier {100 * heat_change:.1f} %")
print(f"acceptor binding {binding} eV, hole mass {hole_mass} m_e (rough)")
for r in (2, 100):
    share = ionized(table[r]["x"] * site_density)
    print(f"ionized at {T_use:.0f} K, V/III {r}: {100 * share:.1f} %")
print(f"settling after switch 100 to 2: {1e3 * settle:.1f} ms")
print(f"thickness grown while settling {settle * growth:.4f} nm")
print(f"layer {thickness:.0f} nm, growth time {grow_time:.0f} s")
print(f"chosen carbon diffusivity {diffusivity:.0e} cm^2/s")
print(f"diffusion length 2*sqrt(D*t) {spread:.1f} nm")
print("no test failed")
```

Printed output:

```
temperature 923 K, kT 0.0795 eV
growth rate 0.5 nm/s, lattice constant 0.5653 nm
gallium flux G 1.769 ML/s
gallium site density 2.214e+22 cm^-3
methyl per Ga 1, adsorbed H per arsine 0.5
rate kr 8e+05 s^-1
rate kd 200 s^-1
rate kc 0.01 s^-1
rate k2 2e+05 s^-1
V/III where H supply equals methyl supply 2.0
V/III | h | m | carbon cm^-3 | alpha | Ga exponent
2 | 9.571e-04 | 1.832e-03 | 2.29e+17 | 1.371 | 1.087
5 | 2.649e-03 | 7.629e-04 | 9.55e+16 | 0.703 | 0.257
10 | 4.235e-03 | 4.930e-04 | 6.17e+16 | 0.578 | 0.109
20 | 6.322e-03 | 3.364e-04 | 4.21e+16 | 0.531 | 0.051
50 | 1.031e-02 | 2.094e-04 | 2.62e+16 | 0.508 | 0.020
100 | 1.472e-02 | 1.477e-04 | 1.85e+16 | 0.501 | 0.010
V/III 10: H supply 8.845 ML/s
V/III 10: H lost as H2 7.174 ML/s
V/III 10: H lost as methane 1.670 ML/s
V/III 10: kr*h 3388 s^-1, phi 0.9443
V/III 10: carbon per gallium 2.787e-06
V/III 10: exponent, both fluxes -0.469
carbon ratio, V/III 2 to 100: 12.40
carbon ceiling without H 1.11e+18 cm^-3
exponent with plentiful H 0.5001
events, S=3.0 s^-1: x 0.1240, formula 0.1250
events, S=1.5 s^-1: x 0.1748, formula 0.1757
site model, V/III 10: slope with H only -0.578
site model, V/III 10: slope with As only -1.000
site model, V/III 10: slope with both -1.578
blocking and H return, V/III 2: +0.77 %
blocking and H return, V/III 100: +1.49 %
carrier H2 pressure 76 Torr
H2 hits per site 9.89e+07 s^-1
H2 sticking equal to arsine at V/III 2: 8.9e-09
matching H2 barrier, unit prefactor 1.47 eV
H2 sticking 1e-09: H supply 0.198 ML/s
its carbon change at V/III 2: -12.9 %
hop barrier where hop rate = kr (1e13/s) 1.30 eV
5 K error, 1 eV net barrier 7.0 %
acceptor binding 0.026 eV, hole mass 0.5 m_e (rough)
ionized at 300 K, V/III 2: 81.3 %
ionized at 300 K, V/III 100: 97.8 %
settling after switch 100 to 2: 12.1 ms
thickness grown while settling 0.0061 nm
layer 500 nm, growth time 1000 s
chosen carbon diffusivity 1e-16 cm^2/s
diffusion length 2*sqrt(D*t) 6.3 nm
no test failed
```
